# Core polarization potentials: factorized integrals, Fock matrices and choice of settings: a program that tests the result

```python
# Core polarization potential (CPP), atomic units.
# V = -1/2 sum_c alpha_c |sum_i f_c(r_i) - N_c|^2, f(r) = w(r) rvec/r^3 (r from core c),
# w = 1-exp(-gamma r^2), N_c = damped sum Z Rvec/R^3 over the other nuclei/cores.
# Result under test: with F^k = <mu|f_k|nu> (k=x,y,z), Q = <mu||f|^2|nu>, density matrix D:
#   (mn|ls) = -alpha sum_k F^k_mn F^k_ls,  J = -alpha sum_k tr(D F^k) F^k,
#   K = -alpha sum_k F^k D F^k,  h = -alpha Q/2 + alpha N.F,  constant -alpha N^2/2,
#   <V> = -alpha/2 [ |d-N|^2 + tr DQ - 1/2 sum_k tr D F^k D F^k ],  d_k = tr D F^k,
#   Q - sum_k F^k S^-1 F^k is positive semidefinite and nonzero in a finite basis.
# F, Q come from Laplace sums of three-centre Gaussian overlaps.
import numpy as np
from scipy.special import hyp1f1
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, ao2mo
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)
H_STEP, N_GL = 0.2, 40

def field(v, g):
    r2 = np.maximum((v*v).sum(-1), 1e-30)
    return v*(-np.expm1(-g*r2)/r2**1.5)[..., None]

def nodes_field(g):
    t = np.exp(np.arange(-9.0, 7.0 + 1e-9, H_STEP))
    w = 4/np.sqrt(np.pi)*H_STEP*t**3
    return np.r_[t*t, t*t + g], np.r_[w, -w]

def nodes_square(g):
    u, wu = np.polynomial.legendre.leggauss(N_GL)
    s = g*(u + 1)/2
    return np.r_[s, s + g], np.r_[s, g - s]*np.r_[wu, wu]*g/2

def ghost(c, shells):
    return gto.M(atom=[['X', tuple(c)]], basis={'X': shells}, unit='Bohr', verbose=0)

def overlap3(m, c, l, exps, wts):
    aux = ghost(c, [[l, [float(e), 1.0]] for e in exps])
    pm = gto.conc_mol(m, aux)
    nb = m.nbas
    o = pm.intor('int3c1e', shls_slice=(0, nb, 0, nb, nb, pm.nbas))
    o = o.reshape(o.shape[0], o.shape[1], len(exps), 2*l + 1)
    norm = (2*exps/np.pi)**0.75*(2*np.sqrt(exps))**l
    return np.einsum('mnqk,q->kmn', o, wts/norm)

def make_centre(m, ia, alpha, g):
    R, Z = m.atom_coords(), m.atom_charges()
    o = [j for j in range(m.natm) if j != ia]
    return dict(a=alpha, g=g, c=R[ia], F=overlap3(m, R[ia], 1, *nodes_field(g)),
                Q=overlap3(m, R[ia], 0, *nodes_square(g))[0],
                N=(Z[o, None]*field(R[o] - R[ia], g)).sum(0))

def jk_cpp(cs, D):
    J = sum(-c['a']*np.sum(F*D)*F for c in cs for F in c['F'])
    K = sum(-c['a']*F @ D @ F for c in cs for F in c['F'])
    return J, K

def moments(c, D):
    d = np.einsum('kmn,mn->k', c['F'], D)
    return d, np.sum(D*c['Q']), 0.5*sum(np.trace(D @ F @ D @ F) for F in c['F'])

def v_mean(c, D):
    d, q, x = moments(c, D)
    return -0.5*c['a']*(((d - c['N'])**2).sum() + q - x)

def tensor(cs):
    return sum(-c['a']*np.einsum('kmn,kls->mnls', c['F'], c['F']) for c in cs)

def run_scf(m, base, cs, dm0=None, explicit=False):
    h0, eri = base
    h = h0 + sum(-0.5*c['a']*c['Q'] + c['a']*np.einsum('k,kmn->mn', c['N'], c['F']) for c in cs)
    en = m.energy_nuc() - sum(0.5*c['a']*c['N'] @ c['N'] for c in cs)
    if explicit:
        eri = eri + ao2mo.restore(8, tensor(cs), m.nao)
    class CPPRHF(scf.hf.RHF):
        def get_hcore(self, mol=None): return h
        def energy_nuc(self): return en
        def get_jk(self, mol=None, dm=None, hermi=1, with_j=True, with_k=True, omega=None):
            dm = np.asarray(dm)
            vj, vk = scf.hf.dot_eri_dm(eri, dm, hermi=1)
            if explicit:
                return vj, vk
            J, K = jk_cpp(cs, dm)
            return vj + J, vk + K
    mf = CPPRHF(m)
    mf._eri, mf.conv_tol, mf.conv_tol_grad = eri, 1e-11, 1e-7
    mf.kernel(dm0)
    assert mf.converged
    return mf

# Laplace kernels against the closed functions (trapezoid error about 2e-9)
r = np.geomspace(0.05, 8, 50)
for g in (1.0, 2.0, 4.0):
    w = -np.expm1(-g*r*r)
    for nodes, ref in ((nodes_field(g), w/r**3), (nodes_square(g), w*w/r**4)):
        assert np.max(abs(np.exp(-np.outer(r*r, nodes[0])) @ nodes[1]/ref - 1)) < 1e-7
# s-s field integral against the Boys-function closed form
a, b, g = 0.8, 0.3, 2.0
A, B, Cc = np.array([.3, -.2, .9]), np.array([-.7, .5, 1.4]), np.array([.1, .2, -.1])
ms = gto.conc_mol(ghost(A, [[0, [a, 1.]]]), ghost(B, [[0, [b, 1.]]]))
p = a + b; Rv = (a*A + b*B)/p - Cc; R2 = Rv @ Rv
F1 = lambda T: hyp1f1(1.5, 2.5, -T)/3
pref = (4*a*b/np.pi**2)**0.75*np.exp(-a*b/p*((A - B)**2).sum())
boys = pref*4*np.pi*Rv*(F1(p*R2) - p/(p + g)*np.exp(-p*g*R2/(p + g))*F1(p*p*R2/(p + g)))
err_boys = abs(overlap3(ms, Cc, 1, *nodes_field(g))[:, 0, 1] - boys).max()
assert err_boys < 1e-8

# C4+ polarizability: coupled-perturbed HF against finite field
ion = gto.M(atom='C 0 0 0', charge=4, verbose=0, basis={'C':
    [[0, [0.5*2.5**k, 1.]] for k in range(12)] + [[1, [0.5*2.2**k, 1.]] for k in range(8)]})
zint = ion.intor('int1e_r')[2]
def ion_scf(E):
    mf = scf.RHF(ion); h = mf.get_hcore() + E*zint
    mf.get_hcore = lambda *x: h
    mf.init_guess, mf.conv_tol = '1e', 1e-10
    mf.kernel(); assert mf.converged
    return mf
i0 = ion_scf(0.0); ci, cv = i0.mo_coeff[:, 0], i0.mo_coeff[:, 1:]
ge = ion.intor('int2e')
ApB = np.diag(i0.mo_energy[1:] - i0.mo_energy[0]) + cv.T @ (
    3*np.einsum('mnls,n,s->ml', ge, ci, ci, optimize=True)
    - np.einsum('mnls,l,s->mn', ge, ci, ci, optimize=True)) @ cv
dv = cv.T @ zint @ ci
alpha = 4*dv @ np.linalg.solve(ApB, dv)
alpha_ff = -2*(ion_scf(0.05).e_tot - i0.e_tot)/0.05**2
assert abs(alpha_ff/alpha - 1) < 1e-3
gamma, R0, R1 = 2.0, 2.05, 2.45
print(f"alpha(C4+) CPHF = {alpha:.6f} bohr^3, finite field = {alpha_ff:.6f} bohr^3")
print(f"gamma = {gamma} bohr^-2, R(CH) = {R0} bohr, stretched bond = {R1} bohr")
print(f"nodes: {len(nodes_field(g)[0])} p shells (h = {H_STEP}), {2*N_GL} s shells")
print(f"Boys test: F_z = {boys[2]:.8f} bohr^-2, error = {err_boys:.1e} bohr^-2")

res = {}
u = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])/np.sqrt(3)
for tag, Rl in (('Td', R0), ('C3v', R1)):
    m = gto.M(atom=[['C', (0, 0, 0)]] + [['H', tuple(u[j]*(Rl if j == 0 else R0))] for j in range(4)],
              basis={'C': 'bfd-vdz', 'H': 'cc-pvdz'}, ecp={'C': 'bfd-pp'}, unit='Bohr', verbose=0)
    assert m.nelectron == 8
    base = (scf.RHF(m).get_hcore(), m.intor('int2e', aosym='s8'))
    c = make_centre(m, 0, alpha, gamma)
    m0 = run_scf(m, base, []); D0 = m0.make_rdm1()
    m1 = run_scf(m, base, [c], D0); D = np.asarray(m1.make_rdm1())
    d, q, x = moments(c, D); v0 = v_mean(c, D0)
    assert m1.e_tot <= m0.e_tot + v0 + 1e-10 and x > 0
    ep, em = (run_scf(m, base, [dict(c, a=alpha*s)], D).e_tot for s in (1.1, 0.9))
    assert abs((ep - em)/0.2 - v_mean(c, D)) < 1e-7
    if tag == 'Td':
        J, K = jk_cpp([c], D)
        assert abs(J).max() < 1e-7*alpha*10 and abs(c['N']).max() < 1e-12 and abs(K).max() > 1e-2*alpha
        for g in (1.0, 4.0):
            print(f"Td first-order <V>_0 at gamma = {g} bohr^-2: {v_mean(make_centre(m, 0, alpha, g), D0):.6f} Eh")
    print(f"[{tag}] E(RHF) = {m0.e_tot:.6f} Eh, E(RHF+CPP) = {m1.e_tot:.6f} Eh")
    print(f"[{tag}] |d| = {np.linalg.norm(d):.6f}, |N| = {np.linalg.norm(c['N']):.6f}, |d-N| = {np.linalg.norm(d-c['N']):.6f} bohr^-2")
    print(f"[{tag}] trDQ = {q:.6f}, 1/2 trDFDF = {x:.6f}, variance = {q-x:.6f} bohr^-4")
    print(f"[{tag}] Q term = {-alpha*q/2:.6f} Eh, exchange = {alpha*x/2:.6f} Eh")
    print(f"[{tag}] Coulomb = {-alpha*d@d/2:.3e}, cross = {alpha*d@c['N']:.3e}, constant = {-alpha*c['N']@c['N']/2:.3e} Eh")
    print(f"[{tag}] <V> = {v_mean(c, D):.7f} Eh, alpha dE/dalpha = {(ep-em)/0.2:.7f} Eh")
    print(f"[{tag}] <V>_0 = {v0:.7f} Eh, SCF shift = {m1.e_tot-m0.e_tot:.7f} Eh = {(m1.e_tot-m0.e_tot)*EV:.4f} eV")
    print(f"[{tag}] HOMO = {m0.mo_energy[3]:.6f} -> {m1.mo_energy[3]:.6f} Eh")
    res[tag] = (m0.e_tot, m1.e_tot)
s0, s1 = (res['C3v'][i] - res['Td'][i] for i in (0, 1))
print(f"stretch energy: {s0:.6f} -> {s1:.6f} Eh, change = {s1-s0:.6f} Eh = {(s1-s0)*EV:.4f} eV")

# Remaining tests: stretched molecule, plus a fictitious centre on an off-axis H
n = m.nao; Co, Cv = m1.mo_coeff[:, :4], m1.mo_coeff[:, 4:]
cs = [c, make_centre(m, 2, 0.02, 1.0)]
print(f"test centre on H2: alpha = {cs[1]['a']} bohr^3, gamma = {cs[1]['g']} bohr^-2")
def grid(spec):
    gr = dft.gen_grid.Grids(m); gr.atom_grid = spec; gr.prune = None; gr.build()
    return gr.coords, gr.weights, m.eval_gto('GTOval', gr.coords)
def grid_mats(cc, X, W, ao):
    f = field(X - cc['c'], cc['g'])
    return (np.array([ao.T @ (ao*(W*f[:, k])[:, None]) for k in range(3)]),
            ao.T @ (ao*(W*(f*f).sum(1))[:, None]))
X, W, ao = grid((80, 434)); err_grid = 0.0
for cc in cs:
    Fg, Qg = grid_mats(cc, X, W, ao)
    err_grid = max(err_grid, abs(Fg - cc['F']).max(), abs(Qg - cc['Q']).max())
assert err_grid < 5e-5   # limited by the Becke grid
print(f"max |Laplace - grid| over F, Q = {err_grid:.1e} a.u.")
# pair density times pointwise v12, against J and K from matrices on the same small grid
X, W, ao = grid((15, 50)); aD = ao @ D; rho = (aD*ao).sum(1)
fs = [field(X - cc['c'], cc['g']) for cc in cs]; e_pair = 0.0
for i in range(0, len(W), 500):
    sl = slice(i, i + 500)
    v12 = sum(-cc['a']*f[sl] @ f.T for cc, f in zip(cs, fs))
    e_pair += 0.5*W[sl] @ ((np.outer(rho[sl], rho) - 0.5*(aD[sl] @ ao.T)**2)*v12) @ W
Jg, Kg = jk_cpp([dict(cc, F=grid_mats(cc, X, W, ao)[0]) for cc in cs], D)
assert abs(e_pair - 0.5*np.sum(D*(Jg - 0.5*Kg))) < 1e-11
J, K = jk_cpp(cs, D)
print(f"two-centre E2: pair-density sum = {e_pair:.6f} Eh, analytic = {0.5*np.sum(D*(J-0.5*K)):.6f} Eh")
assert abs(K - sum(-2*cc['a']*(F @ Co) @ (F @ Co).T for cc in cs for F in cc['F'])).max() < 1e-12
e_a, e_b = run_scf(m, base, cs, D).e_tot, run_scf(m, base, cs, D, explicit=True).e_tot
assert abs(e_a - e_b) < 1e-9
print(f"two-centre SCF: matrices = {e_a:.8f} Eh, four-index = {e_b:.8f} Eh")
# unrestricted Fock matrix as derivative of the four-index energy; one-electron cancellation
T = tensor(cs)
Da, Db, dD = (0.5*(z + z.T) for z in rng.normal(size=(3, n, n)))
def e_uhf(P, R):
    t = P + R
    ex = lambda Z: np.sum(np.einsum('mnls,nl->ms', T, Z)*Z)
    return 0.5*(np.sum(np.einsum('mnls,ls->mn', T, t)*t) - ex(P) - ex(R))
fd = (e_uhf(Da + 1e-3*dD, Db) - e_uhf(Da - 1e-3*dD, Db))/2e-3
an = np.sum((jk_cpp(cs, Da + Db)[0] - jk_cpp(cs, Da)[1])*dD)
assert abs(fd - an) < 1e-8*max(1.0, abs(an))
J1, K1 = jk_cpp(cs, np.outer(Co[:, 1], Co[:, 1]))
assert abs((J1 - K1) @ Co[:, 1]).max() < 1e-13 and abs(J1 - K1).max() > 1e-6
# Q against the basis-resolved substitute
S = m.intor('int1e_ovlp')
Qr = sum(F @ np.linalg.solve(S, F) for F in c['F'])
ev = np.linalg.eigvalsh(c['Q'] - Qr); assert ev.min() > -1e-8 and ev.max() > 1e-4
var_in = 2*sum(((Co.T @ F @ Cv)**2).sum() for F in c['F'])
assert abs(np.sum(D*Qr) - x - var_in) < 1e-9
big = gto.conc_mol(m, ghost(c['c'], [[l, [e, 1.]] for l in (0, 1) for e in (.5, 1.5, 4.5)]
                   + [[2, [e, 1.]] for e in (.2, 1.5, 4.5)] + [[3, [e, 1.]] for e in (1., 3.)]))
Sb = big.intor('int1e_ovlp'); Fb = overlap3(big, c['c'], 1, *nodes_field(gamma))
Qb = sum(F[:n] @ np.linalg.solve(Sb, F[:, :n]) for F in Fb)
gap, gapb = np.sum(D*(c['Q'] - Qr)), np.sum(D*(c['Q'] - Qb))
assert 0 < gapb < gap
print(f"[C3v] in-basis variance = {var_in:.6f} bohr^-4, missed fraction = {gap/(q-x):.4f}")
print(f"[C3v] trD(Q-FS^-1F) = {gap:.6f} ({n} AOs), {gapb:.6f} ({Sb.shape[0]} AOs) bohr^-4")
print(f"[C3v] energy error with Q resolved in the AO basis = {alpha*gap/2:.6f} Eh")
npair = n*(n + 1)//2
print(f"n = {n}: unique four-index elements = {npair*(npair+1)//2}, F and Q elements per centre = {4*npair}")

# Variational Monte Carlo of the determinant, fields evaluated from the unexpanded definition
nw, neq, nst, step = 1500, 50, 150, 0.6
pos = np.tile(0.5*m.atom_coords()[1:], (2, 1))[None] + 0.5*rng.normal(size=(nw, 8, 3))
M = (m.eval_gto('GTOval', pos.reshape(-1, 3)) @ Co).reshape(nw, 2, 4, 4)
det = np.linalg.det(M); acc = np.zeros((2, 3, nw))
for it in range(neq + nst):
    for e in range(8):
        s, j = divmod(e, 4)
        new = pos[:, e] + step*rng.normal(size=(nw, 3))
        Mt = M[:, s].copy(); Mt[:, j] = m.eval_gto('GTOval', new) @ Co
        dt = np.linalg.det(Mt); ok = rng.random(nw)*det[:, s]**2 < dt**2
        pos[ok, e] = new[ok]; M[ok, s] = Mt[ok]; det[ok, s] = dt[ok]
    if it >= neq:
        for ic, cc in enumerate(cs):
            fe = field(pos - cc['c'], cc['g']); tot = fe.sum(1); one = (fe*fe).sum((1, 2))
            acc[ic] += np.array([one, (tot*tot).sum(1) - one, ((tot - cc['N'])**2).sum(1)])/nst
mean, sig = acc.mean(2), acc.std(2, ddof=1)/np.sqrt(nw)
print(f"VMC: {nw} walkers, {nst} sweeps after {neq}, step = {step} bohr")
for ic, cc in enumerate(cs):
    dd, qq, xx = moments(cc, D)
    ref = np.array([qq, dd @ dd - xx, -2*v_mean(cc, D)/cc['a']])
    assert np.all(abs(mean[ic] - ref) < 4*sig[ic])
    for name, mu, sg, rf in zip(('one-body', 'pair', 'full'), mean[ic], sig[ic], ref):
        print(f"VMC centre {'C H2'.split()[ic]} {name}: {mu:.4f} +- {sg:.4f}, matrices {rf:.4f} bohr^-4")
assert x > 10*sig[0, 1]   # the sampling resolves the exchange term
print(f"VMC <V> on C = {-alpha*mean[0, 2]/2:.6f} +- {alpha*sig[0, 2]/2:.6f} Eh")
print("verified")
```

Output:

```
alpha(C4+) CPHF = 0.008936 bohr^3, finite field = 0.008936 bohr^3
gamma = 2.0 bohr^-2, R(CH) = 2.05 bohr, stretched bond = 2.45 bohr
nodes: 162 p shells (h = 0.2), 80 s shells
Boys test: F_z = 0.19552226 bohr^-2, error = 9.0e-13 bohr^-2
Td first-order <V>_0 at gamma = 1.0 bohr^-2: -0.003425 Eh
Td first-order <V>_0 at gamma = 4.0 bohr^-2: -0.013867 Eh
[Td] E(RHF) = -7.843235 Eh, E(RHF+CPP) = -7.850646 Eh
[Td] |d| = 0.000000, |N| = 0.000000, |d-N| = 0.000000 bohr^-2
[Td] trDQ = 2.476149, 1/2 trDFDF = 0.815819, variance = 1.660330 bohr^-4
[Td] Q term = -0.011063 Eh, exchange = 0.003645 Eh
[Td] Coulomb = -7.977e-33, cross = 0.000e+00, constant = 0.000e+00 Eh
[Td] <V> = -0.0074181 Eh, alpha dE/dalpha = -0.0074181 Eh
[Td] <V>_0 = -0.0074043 Eh, SCF shift = -0.0074112 Eh = -0.2017 eV
[Td] HOMO = -0.544507 -> -0.544478 Eh
[C3v] E(RHF) = -7.823681 Eh, E(RHF+CPP) = -7.830878 Eh
[C3v] |d| = 0.076006, |N| = 0.071304, |d-N| = 0.004702 bohr^-2
[C3v] trDQ = 2.385993, 1/2 trDFDF = 0.773800, variance = 1.612193 bohr^-4
[C3v] Q term = -0.010660 Eh, exchange = 0.003457 Eh
[C3v] Coulomb = -2.581e-05, cross = 4.843e-05, constant = -2.272e-05 Eh
[C3v] <V> = -0.0072031 Eh, alpha dE/dalpha = -0.0072031 Eh
[C3v] <V>_0 = -0.0071895 Eh, SCF shift = -0.0071963 Eh = -0.1958 eV
[C3v] HOMO = -0.497539 -> -0.497507 Eh
stretch energy: 0.019554 -> 0.019769 Eh, change = 0.000215 Eh = 0.0058 eV
test centre on H2: alpha = 0.02 bohr^3, gamma = 1.0 bohr^-2
max |Laplace - grid| over F, Q = 2.0e-07 a.u.
two-centre E2: pair-density sum = -0.003174 Eh, analytic = -0.003190 Eh
two-centre SCF: matrices = -7.83708910 Eh, four-index = -7.83708910 Eh
[C3v] in-basis variance = 0.929726 bohr^-4, missed fraction = 0.4233
[C3v] trD(Q-FS^-1F) = 0.682467 (33 AOs), 0.013474 (74 AOs) bohr^-4
[C3v] energy error with Q resolved in the AO basis = 0.003049 Eh
n = 33: unique four-index elements = 157641, F and Q elements per centre = 2244
VMC: 1500 walkers, 150 sweeps after 50, step = 0.6 bohr
VMC centre C one-body: 2.3783 +- 0.0098, matrices 2.3860 bohr^-4
VMC centre C pair: -0.7654 +- 0.0059, matrices -0.7680 bohr^-4
VMC centre C full: 1.6075 +- 0.0081, matrices 1.6122 bohr^-4
VMC centre H2 one-body: 0.7047 +- 0.0025, matrices 0.7064 bohr^-4
VMC centre H2 pair: 0.6578 +- 0.0048, matrices 0.6622 bohr^-4
VMC centre H2 full: 0.6186 +- 0.0036, matrices 0.6195 bohr^-4
VMC <V> on C = -0.007182 +- 0.000036 Eh
verified
```
